# Why a Small E2 Admixture Shows in M1 Angular Distributions: test program

```python
# RESULT UNDER TEST: in a mixed M1+E2 line the interference is linear in the
# mixing ratio delta in the angular distribution, but absent from the total rate.
# For a p electron, J=3/2 -> J=1/2, with axial alignment a:
#   W(theta) = 1 + A2*P2(cos theta),
#   A2 = a*(1 + 2*sqrt(3)*delta - delta**2)/(2*(1 + delta**2)),
#   total rate = alpha**5 * omega**3 * (1 + delta**2)/36,
#   delta = -sqrt(3)*omega*<r^2>/10.
# Rydberg units: hbar=1, m=1/2, e^2=2, c=2/alpha; omega in Ry, r in bohr.
# a = population of |M|=3/2 minus population of |M|=1/2.
# V = L+2S (magnetic dipole), Q_jk = r_j r_k (quadrupole).
import numpy as np
from scipy import constants as const
from sympy import Rational, S
from sympy.physics.wigner import clebsch_gordan

omega = 0.02
r2_model = 15.0
populations = np.array([0.4, 0.1, 0.1, 0.4])  # M=-3/2,-1/2,1/2,3/2
alignment = populations[0] + populations[3] - populations[1] - populations[2]
alpha = const.fine_structure
root3 = np.sqrt(3.0)

# Product quadrature on the sphere, exact for the low-degree polynomials here.
nodes, node_weights = np.polynomial.legendre.leggauss(8)
sphere = []
for x, w in zip(nodes, node_weights):
    for phi in 2*np.pi*np.arange(12)/12:
        sphere.append((np.arccos(x), phi, w*2*np.pi/12))


def direction(theta, phi):
    return np.array([np.sin(theta)*np.cos(phi),
                     np.sin(theta)*np.sin(phi), np.cos(theta)])


# Orbital basis p_x, p_y, p_z times spin up, down.
epsilon = np.zeros((3, 3, 3))
for i, j, k in ((0, 1, 2), (1, 2, 0), (2, 0, 1)):
    epsilon[i, j, k] = 1
    epsilon[i, k, j] = -1
pauli = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])
L = np.array([np.kron(-1j*epsilon[i], np.eye(2)) for i in range(3)])
spin = np.array([np.kron(np.eye(3), pauli[i]/2) for i in range(3)])
J = L + spin
J_squared = sum(component @ component for component in J)
labels, states = np.linalg.eigh(10*J_squared + J[2])
assert np.allclose(labels, [7, 8, 36, 37, 38, 39])
final, initial = states[:, :2], states[:, 2:]

angular_quad = np.zeros((3, 3, 3, 3))
for theta, phi, w in sphere:
    n = direction(theta, phi)
    angular_quad += 3*w/(4*np.pi)*np.einsum('i,j,a,b->ijab', n, n, n, n)
V = np.array([final.conj().T @ (L[i] + 2*spin[i]) @ initial
              for i in range(3)])
Q_unit = np.array([[final.conj().T @ np.kron(angular_quad[i, j], np.eye(2))
                    @ initial for j in range(3)] for i in range(3)])


def amplitudes(n, polarization, r2):
    e_conj = np.conj(polarization)
    m1 = np.einsum('i,ifm->fm', np.cross(n, e_conj), V)
    e2 = -0.5j*omega*r2*np.einsum('i,j,ijfm->fm', n, e_conj, Q_unit)
    return m1, e2


def intensity_parts(theta, phi, r2):
    """M1, E2 and interference intensities for every pair (M_f, M_i)."""
    n = direction(theta, phi)
    e_theta = np.array([np.cos(theta)*np.cos(phi),
                        np.cos(theta)*np.sin(phi), -np.sin(theta)])
    e_phi = np.array([-np.sin(phi), np.cos(phi), 0.0])
    parts = np.zeros((3, 2, 4))
    for e in (e_theta, e_phi):
        m1, e2 = amplitudes(n, e, r2)
        parts += np.array([abs(m1)**2, abs(e2)**2, 2*np.real(m1.conj()*e2)])
    return parts


def observe(r2):
    """Sphere integrals of all parts and the coefficient A2 by projection."""
    integrated = np.zeros((3, 2, 4))
    p2_moment = 0.0
    for theta, phi, w in sphere:
        parts = intensity_parts(theta, phi, r2)
        integrated += w*parts
        p2 = (3*np.cos(theta)**2 - 1)/2
        p2_moment += w*p2*np.sum(parts @ populations)
    total = np.sum(integrated @ populations)
    return integrated, total, 5*p2_moment/total


def a2_formula(delta):
    return alignment*(1 + 2*root3*delta - delta**2)/(2*(1 + delta**2))


# Mixing ratio from the operators: photon along z, helicity +1, M=3/2 -> 1/2.
z_axis = np.array([0.0, 0.0, 1.0])
e_plus = -np.array([1, 1j, 0])/np.sqrt(2)
e_minus = np.array([1, -1j, 0])/np.sqrt(2)
m1_plus, e2_plus = amplitudes(z_axis, e_plus, r2_model)
ratio = root3*e2_plus[1, 3]/m1_plus[1, 3]
assert abs(ratio.imag) < 1e-12
delta = ratio.real
assert np.isclose(delta, -root3*omega*r2_model/10, rtol=1e-10)

# Intensities along the quantization axis, for each initial sublevel.
axis_intensity = np.zeros(4)
for e in (e_plus, e_minus):
    m1, e2 = amplitudes(z_axis, e, r2_model)
    axis_intensity += np.sum(abs(m1 + e2)**2, axis=0)
    # Summed over all Zeeman components, an isotropic level shows no
    # interference, even for one helicity.
    assert abs(np.sum(np.real(m1.conj()*e2))) < 1e-12
outer, inner = (root3 + delta)**2/9, (1 - root3*delta)**2/9
assert np.allclose(axis_intensity, [outer, inner, inner, outer], atol=1e-12)

# Interference: nonzero in a direction, zero on the sphere for every M pair.
integrated, total, a2 = observe(r2_model)
assert np.max(abs(integrated[2])) < 1e-12
test_theta, test_phi = 0.7, 0.4
n = direction(test_theta, test_phi)
Qn = r2_model*np.einsum('ijfm,j->ifm', Q_unit, n)
n_cross_Qn = np.einsum('iak,a,kfm->ifm', epsilon, n, Qn)
cross_formula = omega*np.imag(np.sum(V.conj()*n_cross_Qn, axis=0))
cross_direct = intensity_parts(test_theta, test_phi, r2_model)[2]
assert np.allclose(cross_direct, cross_formula, atol=1e-12)
assert np.max(abs(cross_direct)) > 1e-3
assert abs(np.sum(cross_direct)) < 1e-12

# Complete angular distribution and the population projected on direction n.
assert np.isclose(a2, a2_formula(delta), atol=1e-12)
for theta in (0.0, 0.5, 1.1, np.pi/2):
    p2 = (3*np.cos(theta)**2 - 1)/2
    W = 4*np.pi*np.sum(intensity_parts(theta, 0.3, r2_model)
                       @ populations)/total
    assert np.isclose(W, 1 + a2_formula(delta)*p2, atol=1e-12)
    J_n = np.einsum('i,iab->ab', direction(theta, 0.3), J)
    J_n = initial.conj().T @ J_n @ initial
    values, vectors = np.linalg.eigh(J_n)
    fraction = sum(np.sum(abs(vectors[:, k])**2*populations) for k in (0, 3))
    assert np.isclose(fraction, (1 + alignment*p2)/2, atol=1e-12)
magic = np.arccos(1/root3)
magic_cross = np.sum(intensity_parts(magic, 0.3, r2_model)[2] @ populations)
assert abs(magic_cross) < 1e-12

# Other angular momenta: zero sum over m, but a surviving second moment.
pairs = [(Rational(3, 2), Rational(1, 2)), (S(1), S(1)), (S(2), S(1)),
         (S(2), S(2)), (Rational(5, 2), Rational(3, 2))]
for Ji, Jf in pairs:
    for helicity in (1, -1):
        zeroth, second = 0.0, 0.0
        for step in range(int(2*Ji) + 1):
            m = -Ji + step
            mf = m - helicity
            if abs(mf) <= Jf:
                c1 = float(clebsch_gordan(Ji, 1, Jf, m, -helicity, mf))
                c2 = float(clebsch_gordan(Ji, 2, Jf, m, -helicity, mf))
                cross = 2*np.sqrt(15)*helicity*c1*c2
                zeroth += cross
                second += float(m)**2*cross
        assert abs(zeroth) < 1e-12
        assert abs(second) > 0.1

# Absolute rates, compared with standard multipole power formulas in SI.
prefactor = alpha**5*omega**3/(32*np.pi)
rate_m1 = prefactor*np.sum(integrated[0] @ populations)
rate_e2 = prefactor*np.sum(integrated[1] @ populations)
rate_total = prefactor*total
assert np.isclose(rate_total, alpha**5*omega**3*(1 + delta**2)/36, rtol=1e-10)
assert np.isclose(rate_e2/rate_m1, delta**2, rtol=1e-10)
rydberg_joule = const.Rydberg*const.h*const.c
rate_unit = rydberg_joule/const.hbar
photon_joule = omega*rydberg_joule
k_si = photon_joule/(const.hbar*const.c)
impedance = const.mu_0*const.c
bohr = const.physical_constants['Bohr radius'][0]
magneton = const.physical_constants['Bohr magneton'][0]
m_strength = np.sum(np.sum(abs(magneton*V)**2, axis=(0, 1))*populations)
trace = np.einsum('iifm->fm', Q_unit)
Q_traceless = 3*Q_unit - np.einsum('ij,fm->ijfm', np.eye(3), trace)
Q_si = const.e*bohr**2*r2_model*Q_traceless
q_strength = np.sum(np.sum(abs(Q_si)**2, axis=(0, 1, 2))*populations)
m1_si = impedance*k_si**4*m_strength/(3*np.pi*photon_joule)
e2_si = const.c**2*impedance*k_si**6*q_strength/(360*np.pi*photon_joule)
assert np.isclose(rate_m1*rate_unit, m1_si, rtol=1e-7)
assert np.isclose(rate_e2*rate_unit, e2_si, rtol=1e-7)

# Pure M1, reversed sign of the quadrupole amplitude, and weaker E2.
_, total_pure, a2_pure = observe(0.0)
_, total_reversed, a2_reversed = observe(-r2_model)
_, total_weak, a2_weak = observe(r2_model/10)
assert np.isclose(total_reversed, total, rtol=1e-12)
assert np.isclose(a2_reversed, a2_formula(-delta), atol=1e-12)
assert (a2 - a2_pure)*(a2_reversed - a2_pure) < 0
rate_change = total/total_pure - 1
weak_rate_change = total_weak/total_pure - 1
assert np.isclose(rate_change/weak_rate_change, 100, rtol=1e-8)
# The next term in A2 is smaller by about |delta|/sqrt(3), hence 5 percent.
assert np.isclose((a2 - a2_pure)/(a2_weak - a2_pure), 10, rtol=0.05)
assert np.isclose(a2 - a2_pure, root3*alignment*delta, rtol=0.05)


def show(label, value, unit='', form='.5f'):
    print(f'{label}: {value:{form}} {unit}'.rstrip())


def W_at(theta, r2, integral):
    value = np.sum(intensity_parts(theta, 0.0, r2) @ populations)
    return 4*np.pi*value/integral


W0, W90 = W_at(0, r2_model, total), W_at(np.pi/2, r2_model, total)
P0, P90 = W_at(0, 0.0, total_pure), W_at(np.pi/2, 0.0, total_pure)
show('photon energy', omega, 'Ry', '.3f')
show('mean square radius', r2_model, 'bohr^2', '.1f')
show('population of each M=+-3/2', populations[0], '', '.2f')
show('population of each M=+-1/2', populations[1], '', '.2f')
show('alignment a', alignment, '', '.2f')
show('mixing ratio delta', delta)
show('delta squared = E2/M1 rate ratio', delta**2, '', '.6f')
show('axis intensity |m|=3/2, pure M1', 1/3)
show('axis intensity |m|=3/2, mixed', axis_intensity[3])
show('axis intensity |m|=1/2, pure M1', 1/9)
show('axis intensity |m|=1/2, mixed', axis_intensity[2])
show('M1 rate', rate_m1, 'Ry/hbar', '.5e')
show('E2 rate', rate_e2, 'Ry/hbar', '.5e')
show('total rate', rate_total, 'Ry/hbar', '.5e')
show('total rate converted', rate_total*rate_unit, 's^-1')
show('relative change of total rate', 100*rate_change, '%', '.4f')
show('A2, pure M1', a2_pure)
show('A2, mixed', a2)
show('A2 shift', a2 - a2_pure)
show('A2 shift, first-order estimate', root3*alignment*delta)
show('relative change of A2', 100*(a2/a2_pure - 1), '%', '.3f')
show('A2, delta sign reversed', a2_reversed)
show('W(0 deg), pure M1', P0)
show('W(90 deg), pure M1', P90)
show('W(0)/W(90), pure M1', P0/P90)
show('W(0 deg), mixed', W0)
show('W(90 deg), mixed', W90)
show('W(0)/W(90), mixed', W0/W90)
show('relative change of W(0)/W(90)', 100*(W0/W90/(P0/P90)-1), '%', '.3f')
show('magic angle', np.degrees(magic), 'deg', '.3f')
show('weaker E2: mean square radius', r2_model/10, 'bohr^2', '.2f')
show('weaker E2: delta', delta/10, '', '.6f')
show('weaker E2: rate change', 100*weak_rate_change, '%', '.6f')
show('weaker E2: A2 shift', a2_weak - a2_pure, '', '.6f')
show('weaker E2: A2 change', 100*(a2_weak/a2_pure - 1), '%', '.4f')
print('success')
```

Running it gives:

```
photon energy: 0.020 Ry
mean square radius: 15.0 bohr^2
population of each M=+-3/2: 0.40
population of each M=+-1/2: 0.10
alignment a: 0.60
mixing ratio delta: -0.05196
delta squared = E2/M1 rate ratio: 0.002700
axis intensity |m|=3/2, pure M1: 0.33333
axis intensity |m|=3/2, mixed: 0.31363
axis intensity |m|=1/2, pure M1: 0.11111
axis intensity |m|=1/2, mixed: 0.13201
M1 rate: 4.59848e-18 Ry/hbar
E2 rate: 1.24159e-20 Ry/hbar
total rate: 4.61089e-18 Ry/hbar
total rate converted: 0.09531 s^-1
relative change of total rate: 0.2700 %
A2, pure M1: 0.30000
A2, mixed: 0.24453
A2 shift: -0.05547
A2 shift, first-order estimate: -0.05400
relative change of A2: -18.490 %
A2, delta sign reversed: 0.35224
W(0 deg), pure M1: 1.30000
W(90 deg), pure M1: 0.85000
W(0)/W(90), pure M1: 1.52941
W(0 deg), mixed: 1.24453
W(90 deg), mixed: 0.87774
W(0)/W(90), mixed: 1.41789
relative change of W(0)/W(90): -7.292 %
magic angle: 54.736 deg
weaker E2: mean square radius: 1.50 bohr^2
weaker E2: delta: -0.005196
weaker E2: rate change: 0.002700 %
weaker E2: A2 shift: -0.005416
weaker E2: A2 change: -1.8054 %
success
```
